# Effectiveness Above Unity in an Isothermal Porous Slab with Self-Inhibited Deposition

A fibre preform hangs in a furnace at uniform temperature while a precursor gas diffuses into its pores and deposits a solid on the fibres. The precursor is consumed on its way in, so its concentration is lowest at mid-thickness. It seems to follow that the interior must deposit more slowly than the outer face, unless it is hotter. That inference assumes that the deposition rate rises with concentration. If the precursor blocks the sites it needs in order to react, the assumption can fail, and the interior can outpace the face at one common temperature.

## The model

Let a molecule adsorb reversibly, with coverage $\theta=Kc/(1+Kc)$ at gas concentration $c$, and let it decompose slowly, which requires a vacant neighbouring site. If occupied sites are randomly distributed (a mean-field assumption), the rate is proportional to $\theta(1-\theta)$. Since $1-\theta=1/(1+Kc)$, the rate per unit volume of preform is

$$r(c)=\frac{kc}{(1+Kc)^2}.$$

The slab has half-thickness $L$ and is fed equally from both faces, where $c=c_s$. The effective diffusivity $D$ is constant. In the steady state $D\,d^2c/dz^2=r(c)$, with $z$ measured from the mid-plane. The effectiveness $\eta$ is the mean rate in the slab divided by the rate $r(c_s)$ at the face. Define

$$u=\frac{c}{c_s},\quad x=\frac zL,\quad \beta=Kc_s,\quad \Phi=\frac{L^2r(c_s)}{Dc_s},\quad g(u)=\frac{r(c)}{r(c_s)}=\frac{u(1+\beta)^2}{(1+\beta u)^2}.$$

Multiplying the balance by $L^2/(Dc_s)$ gives

$$u''=\Phi\,g(u),\qquad u'(0)=0,\qquad u(1)=1 .$$

Integrating once over the half-slab gives two equivalent forms of the effectiveness:

$$\eta=\int_0^1 g(u)\,dx=\frac{u'(1)}{\Phi}.$$

## A counter-example: silicon carbide infiltration

Take silicon carbide deposited from methyltrichlorosilane in hydrogen at 1300 K and 100 Torr, with 5 Torr of precursor at the face. The pores are 20 µm wide, the porosity is 0.4, the tortuosity is 3 and the half-thickness is 3.5 mm. The face grows at 0.5 µm/h. These are rough values for the process. The inhibited rate law and $\beta=6$ are model choices, not measured kinetics of this precursor.

**Diffusivity.** The Knudsen value, one third of the pore diameter times the mean molecular speed, is 28.61 cm²/s. The binary value in hydrogen is taken as 35 cm²/s. Adding the two resistances and correcting for pore structure,

$$D=\frac{0.4}{3}\left(\frac1{28.61}+\frac1{35}\right)^{-1}=2.10\ \text{cm}^2/\text{s}.$$

**Rate at the face.** Cylindrical pores have area $4\times0.4/(20\ \mu\text{m})=8\times10^4\ \text{m}^{-1}$ per unit volume. Multiplying this by the growth rate and by the molar density of the solid (3.2 g/cm³ divided by 40.1 g/mol) gives $r(c_s)=0.887$ mol/(m³ s). The ideal-gas law gives $c_s=0.0617$ mol/m³. Therefore

$$\Phi=\frac{(3.5\times10^{-3})^2(0.887)}{(2.10\times10^{-4})(0.0617)}=0.839 .$$

**Solution.** Multiply $u''=\Phi g(u)$ by $u'$ and integrate from the mid-plane, where $u=u_0$ and $u'=0$:

$$u'^2=2\Phi\,[G(u)-G(u_0)],\qquad G'=g. \tag{1}$$

To find $G$, write $\beta u=(1+\beta u)-1$, so that

$$g=\frac{(1+\beta)^2}{\beta}\left[\frac1{1+\beta u}-\frac1{(1+\beta u)^2}\right],\qquad
G=\frac{(1+\beta)^2}{\beta^2}\left[\ln(1+\beta u)+\frac1{1+\beta u}\right].$$

Taking the positive root of (1), separating variables and integrating over $0<x<1$ fixes $u_0$. Evaluating (1) at the face then gives $\eta$:

$$\sqrt\Phi=\int_{u_0}^1\frac{du}{\sqrt{2[G(u)-G(u_0)]}},\qquad
\eta=\sqrt{\frac{2[G(1)-G(u_0)]}{\Phi}}. \tag{2}$$

For $\Phi=0.839$ and $\beta=6$, the first relation, solved numerically, gives $u_0=0.295$. The bracket in $G$ is $\ln7+1/7=2.089$ at the face and $\ln2.771+1/2.771=1.380$ at the centre. Hence

$$G(1)-G(u_0)=\frac{49}{36}(0.709)=0.965,\qquad \eta=\sqrt{\frac{2(0.965)}{0.839}}=1.52 .$$

A direct numerical solution of the boundary-value problem, with $\eta$ computed as the average of $g$, agrees with (2) to within $2\times10^{-6}$.

No temperature difference has entered. The centre has 30% of the face concentration, yet its relative rate is $g(0.295)=1.88$, so it grows at 0.94 µm/h against 0.5 µm/h at the face. The mean is 0.76 µm/h. Depletion has freed sites, and the gain in vacancies outweighs the loss of precursor.

## The general statement

**In this isothermal model, some slab thickness gives $\eta>1$ if and only if $\beta=Kc_s>1$.** Strong inhibition thus has a definite meaning: more than half the sites at the face are occupied.

The proof rests on one identity. Expanding,

$$u(1+\beta)^2-(1+\beta u)^2=u+\beta^2u-1-\beta^2u^2=-(1-u)(1-\beta^2u),$$

and dividing by $(1+\beta u)^2$,

$$g(u)-1=-\frac{(1-u)(1-\beta^2u)}{(1+\beta u)^2}. \tag{3}$$

Because $u''>0$ and $u'(0)=0$, the concentration rises from $u_0$ to 1, so $0<u<1$ inside the slab.

*Necessity.* If $\beta\le1$, then $1-\beta^2u>0$ at every interior point. By (3), $g<1$ there, and the average satisfies $\eta<1$.

*Sufficiency.* If $\beta>1$, equation (3) gives $g>1$ wherever $1/\beta^2<u<1$. It is enough to keep $u_0$ above $1/\beta^2$. Since $(1+\beta u)^2-4\beta u=(1-\beta u)^2\ge0$,

$$g(u)\le\frac{(1+\beta)^2}{4\beta}. \tag{4}$$

Integrating $u''\le\Phi(1+\beta)^2/(4\beta)$ twice from the mid-plane gives $1-u_0\le\Phi(1+\beta)^2/(8\beta)$. The right side is less than $1-1/\beta^2=(\beta-1)(\beta+1)/\beta^2$ when

$$\Phi<\frac{8(\beta-1)}{\beta(\beta+1)}. \tag{5}$$

Such slabs exist for every $\beta>1$, and each has $\eta>1$. A steady state exists because, as $u_0$ is raised from 0 to 1, the value of $u$ reached at $x=1$ varies continuously from 0 to above 1. $\blacksquare$

For $\beta=6$ the right side of (5) is $40/42=0.95$. The example, with 0.84, is therefore covered without any numerical solution.

Averaging (4) gives $\eta\le(1+\beta)^2/(4\beta)$, which is 2.04 here. This is the largest isothermal rate, reached at $Kc=1$, divided by the face rate. An effectiveness above one does not mean that the slab beats its own kinetics: the mean rate in the example is 74% of that largest rate.

## Thin and thick slabs

In a thin slab $g\approx1$, so $1-u\approx\Phi(1-x^2)/2$, whose average is $\Phi/3$. Near $u=1$, equation (3) becomes $g-1\approx(1-u)(\beta^2-1)/(1+\beta)^2=(1-u)(\beta-1)/(\beta+1)$. Averaging,

$$\eta=1+\frac{\Phi}{3}\,\frac{\beta-1}{\beta+1}+O(\Phi^2).$$

The apparent reaction order at the face is $g'(1)=(1-\beta)/(1+\beta)$, or $-0.71$ in the example. A negative order is what makes depletion beneficial.

In a thick slab the benefit is lost. Integrating the balance twice shows that $1-u_0$ is at least $\Phi/2$ times the smallest $g$ between $u_0$ and 1. As $\Phi\to\infty$ that smallest value must vanish, so $u_0\to0$. Equation (2) then gives

$$\eta\to\frac{A}{\sqrt\Phi},\qquad A=\frac{1+\beta}{\beta}\sqrt{2\left[\ln(1+\beta)-\frac{\beta}{1+\beta}\right]}.$$

For $\beta=6$, $A=1.72$. The computed effectiveness peaks at 1.67 for $\Phi=0.97$ and returns to one at $\Phi=2.96$. With all else in the example fixed, this is a half-thickness of 6.6 mm. Beyond it, the starved core outweighs the fast zone, although inhibition at the face is unchanged.

## When thickness does not fix the effectiveness

For $\beta\le8$ the steady state is unique. Suppose there were two, with $u_a(0)<u_b(0)$. By (1), $u_a$ is steeper wherever the two are equal, so $u_a-u_b$ can cross zero in the upward direction alone. Both equal 1 at the face, hence $u_a<u_b$ everywhere inside. Put $v=1-u$, so $v''=-\Phi g$, $v'(0)=0$ and $v(1)=0$. Integration by parts leaves no boundary terms:

$$0=\int_0^1(v_av_b''-v_bv_a'')\,dx=\Phi\int_0^1v_av_b\left(\frac{g_a}{v_a}-\frac{g_b}{v_b}\right)dx .$$

This is impossible if $g/(1-u)$ increases with $u$. Its logarithmic derivative is

$$\frac1u-\frac{2\beta}{1+\beta u}+\frac1{1-u}=\frac{1-\beta u+2\beta u^2}{u(1+\beta u)(1-u)} .$$

The numerator is smallest at $u=1/4$, where it equals $1-\beta/8$. It is therefore non-negative for $\beta\le8$, with at most one isolated zero, and the contradiction holds.

Numerically, multiple states first appear at $\beta\approx9.15$. At $\beta=30$ and $\Phi=0.502$ there are three, with $\eta=3.24$, 2.69 and 1.29. At fixed face concentration and temperature, linear stability analysis finds the middle one unstable and the other two stable. In that regime $\eta$ depends on how the state was reached.

## The example beside the real process

**Heat.** This deposition absorbs heat, roughly $\Delta H=200$ kJ/mol. With preform conductivity $\lambda$, the heat balance is $\lambda T''=\Delta H\,r=\Delta H\,Dc''$ (derivatives in $z$). Symmetry at the mid-plane makes $\lambda T-\Delta H\,Dc$ constant, so

$$T-T_s=-\frac{\Delta H\,D\,(c_s-c)}{\lambda}.$$

The interior is cooler than the face. Take $\lambda=2$ W/(m K), an activation energy of 200 kJ/mol for $k$ and an adsorption heat of 100 kJ/mol for $K$, all rough. The coupled solution then puts the centre 0.9 K below the face. Cooling lowers $k$ and raises $K$, both of which slow the reaction, and $\eta$ falls from 1.52 to 1.46. At this conductivity it exceeds one despite internal cooling. A coverage this high at 1300 K would in fact need stronger binding, about 200 to 250 kJ/mol by a simple kinetic estimate; $\eta$ is then about 1.44. The margin depends on $\lambda$, which may be lower in an uninfiltrated preform: with an adsorption heat of 225 kJ/mol, $\eta$ is 1.28 at 0.5 W/(m K) and 0.94 at 0.1 W/(m K).

**Product inhibition.** Hydrogen chloride is known to slow this deposition. Unless it adsorbs far more weakly than the precursor, it is the most serious omission among those sized here, for the conductivity of 2 W/(m K) taken above. Each precursor molecule releases three molecules of it, and they accumulate where the precursor is depleted. Let the denominator of the rate be $(1+Kc+K_Pc_P)^2$, with no product at the face. In the steady state three product molecules diffuse out for each precursor molecule that diffuses in, so $D_P\,dc_P/dz=-3D\,dc/dz$. Integrating from the face, where $c_P=0$ and $c=c_s$, gives $c_P=3(D/D_P)(c_s-c)$. With $\kappa=3(D/D_P)K_Pc_s$, the quantity squared is

$$1+\beta u+\kappa(1-u)=(1+\kappa)(1+\beta'u),\qquad \beta'=\frac{\beta-\kappa}{1+\kappa}.$$

Since $1+\beta'=(1+\beta)/(1+\kappa)$, $g$ keeps its form with $\beta$ replaced by $\beta'$. The condition $\beta'>1$ becomes $\kappa<(\beta-1)/2$. With $D_P=4.48$ cm²/s, which rests on a rough binary diffusivity of 80 cm²/s in hydrogen, $K_P=0.1K$ reduces $\eta$ to 1.17, and $K_P\approx0.25K$ removes the excess at this thickness. A binary value of 67 cm²/s (the kinetic-theory estimate) would shift these figures to 1.16 and $0.23K$. Both pairs treat the two gases as diffusing independently; including the friction between them, sized below, gives $\eta$ of 1.22 to 1.23 at $K_P=0.1K$ and a threshold of $0.24K$ to $0.26K$. Whether a real preform shows $\eta>1$ therefore depends on the relative adsorption strengths, which this model does not supply. Nor does it treat gas-phase decomposition into other growth species.

**Flow and gas film.** Three molecules leave for each one that enters. If hydrogen chloride hindered the precursor no more than hydrogen does, the resulting outflow would reduce the effective diffusivity by a factor of at most $1+2(0.05)=1.1$. Applying the full factor everywhere raises $\eta$ to 1.66. Hydrogen chloride in fact hinders the precursor more: with a binary diffusivity of about 7 cm²/s for that pair, a rough estimate, the diffusion resistance at the face rises by about 30% in all. Solving the multicomponent diffusion equations across the slab, without product inhibition, again gives $\eta\approx1.66$, because the slab is then close to the peak. Across a stagnant gas film 5 mm thick, the binary diffusivity in hydrogen alone gives a concentration drop equal to 11% of the face value. Friction with the outgoing hydrogen chloride raises this to about 20%, so the gas outside would have to hold about 6 Torr for the face to see 5 Torr. Such a film would also leave hydrogen chloride at the face, at roughly a quarter of the precursor concentration, which the estimate of product inhibition above does not include.

**Time.** Gas diffuses across the half-slab in about 0.02 s, and loading the adsorption sites (taken as $10^{19}$ per m²) lengthens the response to roughly 1 s, while a pore of 10 µm radius would fill in about 11 h at the initial centre rate. The steady-state balance is therefore well justified at each moment, but $D$ and the pore area change as the pores narrow. The value 1.52 describes the start of infiltration, not the finished part. The remaining computed values are in the numerical output below.

## Table of computed values

```
Temperature: 1300 K
Total pressure: 100 Torr
Precursor pressure at face: 5 Torr
Pore diameter: 20 um
Porosity: 0.4
Tortuosity: 3
Half-thickness: 3.5 mm
Growth rate at face: 0.5 um/h
SiC density: 3.2 g/cm3
Binary diffusivity, precursor in H2: 35 cm2/s
Binary diffusivity, HCl in H2: 80 cm2/s
Knudsen diffusivity, precursor: 28.61 cm2/s
Effective diffusivity, precursor: 2.099 cm2/s
Effective diffusivity, HCl: 4.48 cm2/s
Face concentration: 0.06167 mol/m3
Pore area per volume: 8e+04 1/m
Volumetric rate at face: 0.8867 mol/(m3 s)
beta = K c_face: 6
K per precursor pressure: 1.2 1/Torr
First-order constant k: 704.5 1/s
Phi: 0.8392
Thiele modulus (1+beta)sqrt(Phi): 6.412
Surface reaction order: -0.7143
Centre concentration / face: 0.2951
Effectiveness eta, isothermal: 1.5163
Mean growth rate: 0.7581 um/h
Centre growth rate: 0.9418 um/h
Upper bound on eta: 2.042
Mean rate / largest isothermal rate: 0.7427
Peak eta at beta=6: 1.67
Phi at peak eta: 0.9651
Phi where eta returns to 1: 2.964
Half-thickness where eta returns to 1: 6.578 mm
Thick-slab coefficient A: 1.722
Lowest stability eigenvalue, example: 1.05
beta at onset of multiple states: 9.148
Phi of three-state case, beta=30: 0.5021
beta=30 low state: u0=0.0009, eta=3.2386, eigenvalue=7.397
beta=30 middle state: u0=0.1231, eta=2.6948, eigenvalue=-4.925
beta=30 high state: u0=0.6555, eta=1.2870, eigenvalue=1.555
Heat absorbed, activation, adsorption: 200, 200, 100 kJ/mol
Preform thermal conductivity: 2 W/(m K)
Centre temperature minus face: -0.8751 K
eta with cooling: 1.4648
Centre HCl / face precursor, K_HCl=0.1K: 0.7168
eta with K_HCl=0.1K: 1.172
K_HCl/K removing thin-slab excess: 0.2965
K_HCl/K giving eta=1 in example: 0.2529
eta with largest mole-change correction: 1.656
Gas film thickness: 5 mm
Film concentration drop / face value: 0.109
Gas diffusion time: 0.02335 s
Pore filling time at centre rate: 10.62 h
```
